# Stiff Integration of Becker–Döring Equations for Closed Dopant Cluster Chains: test program

```python
# RESULT UNDER TEST
# Becker-Doring equations for dopant clusters of n = 1..N atoms, closed at N:
#   flux n -> n+1 :  J_n = k_n c_1 c_n - d_(n+1) c_(n+1),   J_N = 0
#   detailed balance: d_(n+1) = k_n Q_n Q_1 / Q_(n+1)
# conserve sum(n c_n) and relax to c_n = Q_n c_1^n, the root of the dopant sum.
# Symbols: y = c/C (C total dopant), a = k C (1/s), lnQ = log of scaled Q_n,
# G = cluster free energy (eV), Ns = lattice site density, D = diffusivity,
# r = capture radius, eta = Fermi level above the band edge in units of kT.
# Example: As in Si at 800 C; sizes 2..4 are As_n V complexes (V = vacancy).
import itertools
import numpy as np
from math import comb
from mpmath import polylog
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import logsumexp, expit


def make_system(a, lnQ):
    """Right side, Jacobian, dissociation rates and sizes of a closed chain."""
    N = len(lnQ)
    d = a * np.exp(lnQ[:-1] + lnQ[0] - lnQ[1:])
    S = np.zeros((N, N - 1))
    for j in range(N - 1):
        S[0, j] -= 1
        S[j, j] -= 1
        S[j + 1, j] += 1

    def rhs(t, y):
        return S @ (a * y[0] * y[:-1] - d * y[1:])

    def jac(t, y):
        grad = np.zeros((N - 1, N))
        i = np.arange(N - 1)
        grad[i, i] += a * y[0]
        grad[i, i + 1] -= d
        grad[:, 0] += a * y[:-1]
        return S @ grad

    return rhs, jac, d, np.arange(1, N + 1)


def equilibrium(lnQ, total=1.0):
    """Distribution Q_n y_1^n whose dopant sum equals total."""
    n = np.arange(1, len(lnQ) + 1)
    s = brentq(lambda s: logsumexp(np.log(n) + lnQ + n * s) - np.log(total),
               -60, np.log(total) + 1e-9, xtol=1e-14)
    return np.exp(lnQ + n * s)


def relaxation_rates(jac, y):
    """Decay rates at equilibrium from the symmetrized Jacobian."""
    root = np.sqrt(y)
    M = jac(0, y) * root[None, :] / root[:, None]
    assert np.allclose(M, M.T, rtol=1e-8, atol=1e-10 * abs(M).max())
    return np.sort(-np.linalg.eigvalsh((M + M.T) / 2))


# ---------- example parameters ----------
T = 800 + const.zero_Celsius
kT = const.k * T / const.e
a_si = const.physical_constants['lattice parameter of silicon'][0] * 100
Ns = 8 / a_si**3
C, D, r = 5e20, 1e-16, 0.5e-7            # cm^-3, cm^2/s, cm
G = np.array([0.0, 0.2, -0.6, -1.4])     # eV
g = np.array([1, comb(4, 2), comb(4, 3), comb(4, 4)])
n = np.arange(1, 5)
k = 4 * np.pi * r * D
lnQ = np.log(g) - G / kT + (n - 1) * np.log(C / Ns)
a = np.full(3, k * C)
rhs, jac, d, w = make_system(a, lnQ)
yeq = equilibrium(lnQ)
rates = relaxation_rates(jac, yeq)
assert abs(rates[0]) < 1e-10 * rates[-1] and rates[1] > 0
t_end = 60 / rates[1]

# ---------- lattice counting: enumerate occupations of a vacancy shell ----------
x = yeq[0] * C / Ns
site = np.zeros(5)
for occ in itertools.product((0, 1), repeat=4):
    m = sum(occ)
    if m >= 2:
        site[m] += x**m * (1 - x)**(4 - m) * np.exp(-G[m - 1] / kT)
dilution_error = np.max(np.abs(site[2:] * Ns / (yeq[1:] * C) - 1))
assert dilution_error < 0.02             # (1-x)^2 is dropped in the dilute limit

# ---------- Jacobian and free-energy decay at random states ----------
rng = np.random.default_rng(1)


def free_energy(y):
    return np.sum(y * (np.log(y) - lnQ - 1))


for _ in range(5):
    y = rng.uniform(0.1, 1, 4)
    num = np.array([(rhs(0, y + e) - rhs(0, y - e)) / 2e-3
                    for e in 1e-3 * np.eye(4)]).T
    assert np.allclose(num, jac(0, y), rtol=1e-8, atol=1e-10)
    f, h = rhs(0, y), 1e-6
    slope = (free_energy(y + h * f) - free_energy(y - h * f)) / (2 * h)
    u, v = a * y[0] * y[:-1], d * y[1:]
    assert np.isclose(slope, -np.sum((u - v) * np.log(u / v)), rtol=1e-5)

# ---------- two-size chain against its closed solution ----------
a2, d2 = 0.7, 0.3
f2, j2, dd2, _ = make_system(np.array([a2]), np.array([0, np.log(a2 / d2)]))
tt = np.linspace(0, 5, 11)
s2 = solve_ivp(f2, (0, 5), [1, 0], 'BDF', tt, jac=j2, rtol=1e-9, atol=1e-12)
disc = np.sqrt(d2**2 + 8 * a2 * d2)
yp, ym = (-d2 + disc) / (4 * a2), (-d2 - disc) / (4 * a2)
q = (1 - yp) / (1 - ym) * np.exp(-2 * a2 * (yp - ym) * tt)
assert np.allclose(s2.y[0], (yp - q * ym) / (1 - q), atol=1e-6)

# ---------- main stiff integration ----------
start = np.array([1.0, 0, 0, 0])
opts = dict(jac=jac, rtol=1e-8, atol=1e-14, dense_output=True)
main = solve_ivp(rhs, (0, t_end), start, 'BDF', **opts)
check = solve_ivp(rhs, (0, t_end), start, 'Radau', **opts)
back = solve_ivp(rhs, (0, t_end), [0, 0, 0, 0.25], 'BDF', **opts)
assert main.success and check.success and back.success
drift = np.max(np.abs(w @ main.y - 1))
assert drift < 1e-10
eq_error = np.max(np.abs(main.y[:, -1] / yeq - 1))
back_error = np.max(np.abs(back.y[:, -1] / yeq - 1))
assert eq_error < 1e-5 and back_error < 1e-5
grid = np.geomspace(1, t_end, 200)
method_diff = np.max(np.abs(main.sol(grid) - check.sol(grid)))
assert method_diff < 1e-5
F = np.array([free_energy(y) for y in main.sol(grid).T])
assert np.all(np.diff(F) < 1e-11) and F[0] - F[-1] > 1e-3

# ---------- what conservation depends on ----------
hour = 3600.0


def wrong_jac(t, y):
    J = jac(t, y)
    J[0] *= 0.95
    return J


loose = dict(rtol=1e-5, atol=1e-10)
good = solve_ivp(rhs, (0, hour), start, 'BDF', jac=jac, **loose)
bad = solve_ivp(rhs, (0, hour), start, 'BDF', jac=wrong_jac, **loose)
drift_good = np.max(np.abs(w @ good.y - 1))
drift_bad = np.max(np.abs(w @ bad.y - 1))
assert drift_good < 1e-12 and drift_bad > 100 * max(drift_good, 1e-15)


def open_rhs(t, y):
    return rhs(t, y) - a[-1] * y[0] * y[3] * np.array([1, 0, 0, 1])


leak = solve_ivp(open_rhs, (0, hour), start, 'BDF', rtol=1e-8, atol=1e-13)
lost = 1 - w @ leak.y[:, -1]
assert lost > 0.01

# ---------- explicit solver is held at its stability limit ----------
tol = dict(rtol=1e-6, atol=1e-12)
explicit = solve_ivp(rhs, (0, hour), start, 'RK45', **tol)
implicit = solve_ivp(rhs, (0, hour), start, 'BDF', jac=jac, **tol)
late = explicit.t[explicit.t > hour / 2]
step_rate = np.mean(np.diff(late)) * rates[-1]
assert 2.5 < step_rate < 4.2             # real-axis limit of this method: ~3.3
assert len(explicit.t) > 10 * len(implicit.t)

# ---------- longer chain with random free energies ----------
lnQ30 = np.concatenate([[0], np.cumsum(rng.uniform(0, 2, 29))])
f30, j30, _, w30 = make_system(np.arange(1, 30)**(1 / 3), lnQ30)
y30 = equilibrium(lnQ30)
end30 = 60 / relaxation_rates(j30, y30)[1]
s30 = solve_ivp(f30, (0, end30), np.eye(30)[0], 'BDF', jac=j30,
                rtol=1e-7, atol=1e-13)
assert s30.success and np.max(np.abs(w30 @ s30.y - 1)) < 1e-8
assert np.max(np.abs(s30.y[:, -1] / y30 - 1)) < 1e-4

# ---------- closure artefact in a chain that could grow without end ----------


def capillary(N):
    return -2.0 * (np.arange(1, N + 1)**(2 / 3) - 1)


sizes = np.arange(1, 5001)
sat = np.sum(sizes * np.exp(capillary(5000)))
top, mono = {}, {}
for ratio in (0.5, 5.0):
    for N in (500, 2000):
        z = equilibrium(capillary(N), ratio * sat)
        m = np.arange(1, N + 1)
        top[ratio, N] = np.sum((m * z)[m > 0.75 * N]) / (ratio * sat)
        mono[ratio, N] = z[0]
assert top[0.5, 500] < 1e-10 and top[5.0, 500] > 0.4 and top[5.0, 2000] > 0.4
assert np.isclose(mono[0.5, 500], mono[0.5, 2000], rtol=1e-8)
assert mono[5.0, 500] > 1.03 * mono[5.0, 2000]

# ---------- size of the neglected effects ----------
m_dos = 1.1 * const.m_e                  # rough density-of-states mass
Nc = 2 * (m_dos * const.k * T / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


def fermi_half(eta):
    top_u = np.sqrt(max(eta, 0) + 40)
    return 4 / np.sqrt(np.pi) * quad(lambda u: u * u * expit(eta - u * u),
                                     0, top_u)[0]


assert np.isclose(fermi_half(1.3), -float(polylog(1.5, -np.exp(1.3)).real),
                  rtol=1e-6)
eta_grid = np.linspace(-12, 10, 89)
spline = CubicSpline(np.log([fermi_half(e) for e in eta_grid]), eta_grid)


def eta_of(active):
    return float(spline(np.log(active / Nc)))


eta_ref = eta_of(yeq[0] * C)


def active_level(total, follow=False, vacancy=1.0, dG4=0.0):
    """Equilibrium monomer density (cm^-3) with optional corrections."""
    energy = G + np.array([0, 0, 0, dG4])

    def excess(c):
        shift = eta_of(c) - eta_ref if follow else 0.0
        cn = Ns * g * (c / Ns)**n * np.exp(-energy / kT + n * shift) * vacancy
        return c + np.sum((n * cn)[1:]) - total
    return brentq(excess, 1e17, total, rtol=1e-12)


assert np.isclose(active_level(C), yeq[0] * C, rtol=1e-8)
electrons = np.array([2, 1, 1])          # electrons bound in each growth step


def fermi_rhs(t, y):
    df = d * np.exp(-electrons * (eta_of(y[0] * C) - eta_ref))
    J = a * y[0] * y[:-1] - df * y[1:]
    return np.array([-J[0] - J.sum(), J[0] - J[1], J[1] - J[2], J[2]])


moving = solve_ivp(fermi_rhs, (0, t_end), start, 'BDF', rtol=1e-7,
                   atol=1e-12, dense_output=True)
assert np.allclose(moving.y[:, -1], yeq, rtol=1e-4)


def half_time(sol):
    goal = (1 + yeq[0]) / 2
    return brentq(lambda t: sol.sol(t)[0] - goal, 1e-3, t_end)


dimer_ratio = np.max(main.sol(grid)[1] / main.sol(grid)[0])

# ---------- printed numbers ----------
print(f"temperature: {T:.2f} K, kT = {kT:.5f} eV")
print(f"site density of Si: {Ns:.4e} cm^-3")
print(f"total As: {C:.2e} cm^-3; D = {D:.1e} cm^2/s; r = {r*1e7:.2f} nm")
print("G_2, G_3, G_4:", *[f"{v:.2f}" for v in G[1:]], "eV")
print("configurations g_2, g_3, g_4:", *g[1:])
print(f"capture coefficient k: {k:.4e} cm^3/s; k*C = {k*C:.5f} 1/s")
for i in range(3):
    print(f"dissociation rate d_{i+2}: {d[i]:.4e} 1/s")
print("nonzero relaxation rates:", *[f"{v:.4e}" for v in rates[1:]], "1/s")
print(f"stiffness ratio fastest/slowest: {rates[-1]/rates[1]:.3e}")
print(f"slowest relaxation time: {1/rates[1]:.1f} s; end time {t_end:.4e} s")
for t in (10, 60, 600, 3600, 36000):
    if t <= t_end:
        c = main.sol(t) * C
        print(f"t = {t} s: c_1..c_4 =", *[f"{v:.3e}" for v in c], "cm^-3")
print("equilibrium c_1..c_4:", *[f"{v*C:.4e}" for v in yeq], "cm^-3")
print("share of As in sizes 1..4:", *[f"{v:.5f}" for v in w * yeq])
print(f"half-deactivation time: {half_time(main):.1f} s")
print(f"largest relative dopant drift, long run: {drift:.1e}")
print(f"largest relative error of final c_n: {eq_error:.1e}")
print(f"same, started from all As in size 4: {back_error:.1e}")
print(f"largest BDF-Radau difference in c_n/C: {method_diff:.1e}")
print(f"free energy F/(C kT) at 1 s and end: {F[0]:.5f}, {F[-1]:.5f}")
print(f"1 h drift, exact / wrong Jacobian: {drift_good:.1e} / {drift_bad:.1e}")
print(f"As lost in 1 h with open largest size: {100*lost:.2f} %")
print(f"1 h steps, RK45 / BDF: {len(explicit.t)-1} / {len(implicit.t)-1}")
print(f"late RK45 step times fastest rate: {step_rate:.3f}")
print(f"30-size chain, final error: {np.max(np.abs(s30.y[:,-1]/y30-1)):.1e}")
for key in top:
    print(f"capillary chain, total/saturation {key[0]}, N = {key[1]}: "
          f"top-quarter share {top[key]:.3e}, c_1/c_sat {mono[key]:.4f}")
print("NEGLECTED EFFECTS")
print(f"dilute-lattice error of c_n: {100*dilution_error:.2f} %")
print(f"conduction-band density N_c: {Nc:.3e} cm^-3")
print(f"Fermi level above band edge, start / end: {eta_of(C)*kT:.4f} / "
      f"{eta_ref*kT:.4f} eV")
print(f"half-deactivation time, moving Fermi level: {half_time(moving):.1f} s")
print(f"active As at total {2*C:.1e}, fixed / moving Fermi level: "
      f"{active_level(2*C):.3e} / {active_level(2*C, follow=True):.3e} cm^-3")
print(f"vacancies needed by clusters: {C*yeq[1:].sum():.3e} cm^-3")
print(f"active As, vacancies at 0.1 of equilibrium, fixed Fermi level: "
      f"{active_level(C, vacancy=0.1):.3e} cm^-3")
print(f"active As, G_4 lower / higher by 0.1 eV, fixed Fermi level: "
      f"{active_level(C, dG4=-0.1):.3e} / {active_level(C, dG4=0.1):.3e} cm^-3")
print(f"capture-sphere volume fraction at start: {4*np.pi/3*r**3*C:.3f}")
print(f"largest c_2/c_1 during anneal, fixed Fermi level: {dimer_ratio:.2e}")
print(f"diffusion length sqrt(2Dt) in 1 h: {np.sqrt(2*D*hour)*1e7:.2f} nm")
print("PASS")
```

It prints:

```
temperature: 1073.15 K, kT = 0.09248 eV
site density of Si: 4.9940e+22 cm^-3
total As: 5.00e+20 cm^-3; D = 1.0e-16 cm^2/s; r = 0.50 nm
G_2, G_3, G_4: 0.20 -0.60 -1.40 eV
configurations g_2, g_3, g_4: 6 4 1
capture coefficient k: 6.2832e-23 cm^3/s; k*C = 0.03142 1/s
dissociation rate d_2: 4.5470e+00 1/s
dissociation rate d_3: 8.2360e-04 1/s
dissociation rate d_4: 2.1963e-03 1/s
nonzero relaxation rates: 6.5573e-04 1.6811e-02 4.6140e+00 1/s
stiffness ratio fastest/slowest: 7.036e+03
slowest relaxation time: 1525.0 s; end time 9.1501e+04 s
t = 10 s: c_1..c_4 = 4.903e+20 3.300e+18 8.641e+17 1.367e+17 cm^-3
t = 60 s: c_1..c_4 = 4.736e+20 3.080e+18 2.711e+18 3.038e+18 cm^-3
t = 600 s: c_1..c_4 = 3.569e+20 1.753e+18 4.542e+18 3.148e+19 cm^-3
t = 3600 s: c_1..c_4 = 2.291e+20 7.247e+17 9.353e+18 6.035e+19 cm^-3
t = 36000 s: c_1..c_4 = 2.141e+20 6.335e+17 1.035e+19 6.339e+19 cm^-3
equilibrium c_1..c_4: 2.1412e+20 6.3353e+17 1.0349e+19 6.3392e+19 cm^-3
share of As in sizes 1..4: 0.42824 0.00253 0.06209 0.50714
half-deactivation time: 599.2 s
largest relative dopant drift, long run: 8.9e-16
largest relative error of final c_n: 1.7e-11
same, started from all As in size 4: 4.4e-12
largest BDF-Radau difference in c_n/C: 8.5e-09
free energy F/(C kT) at 1 s and end: -1.00820, -1.42506
1 h drift, exact / wrong Jacobian: 4.4e-16 / 5.8e-07
As lost in 1 h with open largest size: 64.63 %
1 h steps, RK45 / BDF: 5061 / 203
late RK45 step times fastest rate: 3.304
30-size chain, final error: 6.1e-09
capillary chain, total/saturation 0.5, N = 500: top-quarter share 4.925e-100, c_1/c_sat 0.7019
capillary chain, total/saturation 0.5, N = 2000: top-quarter share 0.000e+00, c_1/c_sat 0.7019
capillary chain, total/saturation 5.0, N = 500: top-quarter share 6.044e-01, c_1/c_sat 1.2637
capillary chain, total/saturation 5.0, N = 2000: top-quarter share 6.995e-01, c_1/c_sat 1.1659
NEGLECTED EFFECTS
dilute-lattice error of c_n: 0.86 %
conduction-band density N_c: 1.959e+20 cm^-3
Fermi level above band edge, start / end: 0.1674 / 0.0434 eV
half-deactivation time, moving Fermi level: 96.4 s
active As at total 1.0e+21, fixed / moving Fermi level: 2.722e+20 / 2.378e+20 cm^-3
vacancies needed by clusters: 7.437e+19 cm^-3
active As, vacancies at 0.1 of equilibrium, fixed Fermi level: 3.353e+20 cm^-3
active As, G_4 lower / higher by 0.1 eV, fixed Fermi level: 1.720e+20 / 2.590e+20 cm^-3
capture-sphere volume fraction at start: 0.262
largest c_2/c_1 during anneal, fixed Fermi level: 6.76e-03
diffusion length sqrt(2Dt) in 1 h: 8.49 nm
PASS
```
